# Minimum flux ratio from contact markers near a compound layer's edge: a numerical check

```python
"""
Result under test: a compound AB grows between pure A (left) and pure B (right).
Inert markers start at the contact and end a distance d from the A edge of a
layer of thickness L. The time-integrated intrinsic fluxes relative to the
markers then obey  F_A / F_B = (L - d) / d.
With L = 50 um and d <= 1 um the ratio is at least 49.
Symbols: N = atomic fraction of B; D_A, D_B = intrinsic diffusivities;
V_* = molar volumes; lam = x / sqrt(time); q = B flux * sqrt(time).
Example: Al (A) | AlSb | Sb (B), with rough molar volumes.
"""
import numpy as np
from scipy.constants import N_A as AVOGADRO
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc


def flux_ratio(layer, distance):
    """Ratio of time-integrated fluxes, fast to slow, from the marker position."""
    return (layer - distance) / distance


def darken_couple(ratio, half_range, solubility=0.0, D_solution=1.0):
    """Solve Darken's equations with moving edges, equal atomic volumes.

    D_B = 1, D_A = ratio. The compound spans N = 0.5 -+ half_range.
    Optionally B dissolves in the A piece up to the given atomic fraction.
    Returns layer thickness, marker distance from the A edge (both in lam),
    B inventory left of the markers and A inventory right of them.
    """
    n_left, n_right = 0.5 - half_range, 0.5 + half_range
    root_D = np.sqrt(D_solution)

    def D_inter(n):
        return (1 - n) + n * ratio

    def flux_into_solution(edge):
        arg = -edge / (2 * root_D)
        slope = solubility * np.exp(-arg**2) / (np.sqrt(np.pi) * root_D * erfc(arg))
        return -D_solution * slope

    def march(edge):
        q_start = flux_into_solution(edge) + (n_left - solubility) * edge / 2
        return solve_ivp(lambda n, y: [-D_inter(n) / y[1], y[0] / 2],
                         (n_left, n_right), [edge, q_start], method="DOP853",
                         rtol=1e-10, atol=1e-13, dense_output=True)

    def mismatch(edge):
        lam_end, q_end = march(edge).y[:, -1]
        return q_end + (1 - n_right) * lam_end / 2

    scale = np.sqrt(16 * half_range * D_inter(0.5))
    left_edge = brentq(mismatch, -scale, -scale / 4, xtol=1e-13)
    run = march(left_edge)
    profile = run.sol
    right_edge = run.y[0, -1]

    def marker_condition(n):
        lam, q = profile(n)
        gradient = -q / D_inter(n)
        return lam - 2 * (1 - ratio) * gradient

    n_marker = brentq(marker_condition, n_left, n_right, xtol=1e-15)
    marker = profile(n_marker)[0]

    def stretch(n):
        return -D_inter(n) / profile(n)[1]

    b_left = quad(lambda n: n * stretch(n), n_left, n_marker, epsabs=1e-12)[0]
    a_right = quad(lambda n: (1 - n) * stretch(n), n_marker, n_right,
                   epsabs=1e-12)[0]
    if solubility > 0:
        norm = erfc(-left_edge / (2 * root_D))
        b_left += quad(lambda z: solubility * erfc(-z / (2 * root_D)) / norm,
                       left_edge - 12 * root_D, left_edge, epsabs=1e-12)[0]
    return right_edge - left_edge, marker - left_edge, b_left, a_right


# Inputs of the example
layer_um = 50.0
distance_um = 1.0
V_Al, V_Sb, V_AlSb = 10.0, 18.0, 35.0      # cm3/mol, rough
minimum_ratio = flux_ratio(layer_um, distance_um)

# Test 1: marker plane from Darken's equations for a narrow compound
darken_distance = {}
for ratio in (20.0, minimum_ratio, 100.0):
    width, gap, b_left, a_right = darken_couple(ratio, 1e-4)
    assert abs(flux_ratio(width, gap) / ratio - 1) < 2e-3
    assert abs(a_right / b_left / ratio - 1) < 1e-4
    darken_distance[ratio] = layer_um * gap / width
assert darken_distance[20.0] > distance_um > darken_distance[100.0]

# Test 2: finite composition range, 1 at.% in total
width, gap, b_left, a_right = darken_couple(minimum_ratio, 0.005)
range_ratio = flux_ratio(width, gap)
assert abs(a_right / b_left / minimum_ratio - 1) < 1e-4
assert abs(range_ratio / minimum_ratio - 1) < 0.03

# Test 3: B dissolving in A shifts the markers; the full inventory still counts
width, gap, b_left, a_right = darken_couple(minimum_ratio, 1e-3, 1e-4, 300.0)
apparent_ratio = flux_ratio(width, gap)
assert abs(a_right / b_left / minimum_ratio - 1) < 1e-3
assert apparent_ratio > 1.2 * minimum_ratio


# Test 4: conservation at both edges with unequal molar volumes
def grow_layer(ratio_of_s):
    """Integrate edges and markers over s = sqrt(time), with s from 0 to 1.

    The far A end is at rest. The total flux falls as 1 / layer thickness.
    """
    strength = layer_um**2 / (2 * V_AlSb)
    c = 1 / V_AlSb
    # unknowns: layer lattice velocity, A edge, B edge, B piece velocities
    balances = np.array([[c, -c, 0, 0],
                         [c, -c + 1 / V_Al, 0, 0],
                         [c, 0, -c, 0],
                         [c, 0, -c + 1 / V_Sb, -1 / V_Sb]])

    def rates(s, y):
        total = strength / (y[2] - y[0])
        r = ratio_of_s(s)
        j_a, j_b = total * r / (1 + r), total / (1 + r)
        lattice, edge_a, edge_b, piece_b = np.linalg.solve(
            balances, [j_b, -j_a, -j_a, j_b])
        return 2 * s * np.array([edge_a, lattice, edge_b, piece_b, j_a, j_b])

    s0 = 1e-6
    half = layer_um * s0 / 2
    run = solve_ivp(rates, (s0, 1), [-half, 0, half, 0, 0, 0],
                    rtol=1e-9, atol=1e-11, max_step=0.02)
    return run.y[:, -1]


edge_a, marker, edge_b, end_b, F_a, F_b = grow_layer(lambda s: minimum_ratio)
consumed_Al = layer_um * V_Al / V_AlSb
consumed_Sb = layer_um * V_Sb / V_AlSb
lengthening = layer_um - consumed_Al - consumed_Sb
marker_shift = distance_um - consumed_Al
assert abs(edge_b - edge_a - layer_um) < 1e-3
assert abs(marker - edge_a - distance_um) < 1e-3
assert abs(end_b - lengthening) < 1e-3
assert abs(marker - marker_shift) < 1e-3
assert abs(F_b * V_AlSb - distance_um) < 1e-3


# Test 5: a varying flux ratio; markers record only the time integrals
def varying(s):
    return minimum_ratio * (1 + 0.8 * np.sin(12 * s))


edge_a, marker, edge_b, end_b, F_a, F_b = grow_layer(varying)
varying_marker_ratio = (edge_b - marker) / (marker - edge_a)
varying_lowest = min(varying(s) for s in np.linspace(0, 1, 2001))
assert abs(varying_marker_ratio / (F_a / F_b) - 1) < 1e-3
assert varying_lowest < 0.5 * varying_marker_ratio

# Worked example: fluences
cm_per_um = 1e-4
fluence_Al = (layer_um - distance_um) * cm_per_um / V_AlSb * AVOGADRO
fluence_Sb = distance_um * cm_per_um / V_AlSb * AVOGADRO

# Neglected effects, with trial sizes
reading_error, layer_error = 0.2, 2.0       # um
dissolved_fraction, Al_piece = 1e-4, 1000.0  # atomic fraction, um
pores = 0.05                                # volume fraction, thick part
dissolved_um = dissolved_fraction * Al_piece * V_AlSb / V_Al
ratio_far = flux_ratio(layer_um, distance_um + reading_error)
ratio_near = flux_ratio(layer_um, distance_um - reading_error)
ratio_thin = flux_ratio(layer_um - layer_error, distance_um)
ratio_thick = flux_ratio(layer_um + layer_error, distance_um)
ratio_dissolved = (layer_um - distance_um) / (distance_um + dissolved_um)
ratio_pores = minimum_ratio * (1 - pores)
far = distance_um + reading_error
ratio_pessimistic = (layer_um - far) * (1 - pores) / (far + dissolved_um)
assert ratio_pessimistic < min(ratio_far, ratio_dissolved, ratio_pores)

print("INPUTS (molar volumes are rough)")
print(f"layer thickness: {layer_um:.0f} um")
print(f"largest marker distance from Al edge: {distance_um:.0f} um")
print(f"molar volume Al: {V_Al:.0f} cm3/mol")
print(f"molar volume Sb: {V_Sb:.0f} cm3/mol")
print(f"molar volume AlSb: {V_AlSb:.0f} cm3/mol")
print("RESULT")
print(f"minimum ratio of time-integrated fluxes, fast to slow: {minimum_ratio:.1f}")
print(f"largest share of time-integrated flux, slow species: {100/(1+minimum_ratio):.1f} %")
print(f"Al fluence past markers: {fluence_Al:.2e} atoms/cm2")
print(f"Sb fluence past markers: {fluence_Sb:.2e} atoms/cm2")
print(f"Al consumed: {consumed_Al:.1f} um")
print(f"Sb consumed: {consumed_Sb:.1f} um")
print(f"lengthening of couple: {lengthening:.1f} um")
print(f"marker displacement seen from far Al end: {marker_shift:.1f} um")
print("DARKEN SOLUTION, scaled to the same layer thickness")
for ratio, gap_um in darken_distance.items():
    print(f"diffusivity ratio {ratio:.0f}: marker distance {gap_um:.3f} um")
print("VARYING FLUX RATIO")
print(f"lowest instantaneous ratio: {varying_lowest:.1f}")
print(f"ratio of time-integrated fluxes: {F_a / F_b:.1f}")
print(f"ratio read from markers: {varying_marker_ratio:.1f}")
print("DISSOLUTION TEST (model couple, true ratio as in RESULT)")
print(f"ratio read from markers alone: {apparent_ratio:.1f}")
print(f"ratio from full atom inventory: {a_right / b_left:.1f}")
print("NEGLECTED EFFECTS (trial sizes)")
print(f"marker reading error: {reading_error:.1f} um")
print(f"ratio, markers farther / nearer: {ratio_far:.1f} / {ratio_near:.1f}")
print(f"layer thickness error: {layer_error:.0f} um")
print(f"ratio, layer thinner / thicker: {ratio_thin:.1f} / {ratio_thick:.1f}")
print(f"Sb dissolved in Al: {100 * dissolved_fraction:.2f} at.%")
print(f"thickness of Al piece: {Al_piece:.0f} um")
print(f"dissolved Sb as AlSb thickness: {dissolved_um:.2f} um")
print(f"ratio with dissolved Sb: {ratio_dissolved:.1f}")
print(f"pores in thick part: {100 * pores:.0f} %")
print(f"ratio with pores: {ratio_pores:.1f}")
print(f"marker ratio, 1 at.% composition range: {range_ratio:.1f}")
print(f"ratio, far reading + dissolved Sb + pores: {ratio_pessimistic:.1f}")
print("no test failed")
```

It prints:

```
INPUTS (molar volumes are rough)
layer thickness: 50 um
largest marker distance from Al edge: 1 um
molar volume Al: 10 cm3/mol
molar volume Sb: 18 cm3/mol
molar volume AlSb: 35 cm3/mol
RESULT
minimum ratio of time-integrated fluxes, fast to slow: 49.0
largest share of time-integrated flux, slow species: 2.0 %
Al fluence past markers: 8.43e+19 atoms/cm2
Sb fluence past markers: 1.72e+18 atoms/cm2
Al consumed: 14.3 um
Sb consumed: 25.7 um
lengthening of couple: 10.0 um
marker displacement seen from far Al end: -13.3 um
DARKEN SOLUTION, scaled to the same layer thickness
diffusivity ratio 20: marker distance 2.381 um
diffusivity ratio 49: marker distance 1.000 um
diffusivity ratio 100: marker distance 0.495 um
VARYING FLUX RATIO
lowest instantaneous ratio: 9.8
ratio of time-integrated fluxes: 29.8
ratio read from markers: 29.8
DISSOLUTION TEST (model couple, true ratio as in RESULT)
ratio read from markers alone: 70.5
ratio from full atom inventory: 49.0
NEGLECTED EFFECTS (trial sizes)
marker reading error: 0.2 um
ratio, markers farther / nearer: 40.7 / 61.5
layer thickness error: 2 um
ratio, layer thinner / thicker: 47.0 / 51.0
Sb dissolved in Al: 0.01 at.%
thickness of Al piece: 1000 um
dissolved Sb as AlSb thickness: 0.35 um
ratio with dissolved Sb: 36.3
pores in thick part: 5 %
ratio with pores: 46.5
marker ratio, 1 at.% composition range: 48.5
ratio, far reading + dissolved Sb + pores: 29.9
no test failed
```
